\section*{Energy omitted by truncating the Lennard-Jones potential in a liquid}

\section*{Problem}

The molecules of a simple liquid attract and repel each other through the Lennard-Jones pair potential
\begin{equation}
u(r)=4\varepsilon\left[\left(\frac{\sigma}{r}\right)^{12}-\left(\frac{\sigma}{r}\right)^{6}\right],
\label{eq:lj}
\end{equation}
where $\varepsilon$ is the well depth and $\sigma$ the diameter, the distance at which $u$ vanishes. The number density $\rho$ is uniform, with $\rho\sigma^3=0.8$. To save work, a calculation ignores all pairs farther apart than $r_c=2.5\,\sigma$. The potential inside $r_c$ is left as it is.

\begin{enumerate}
\item Express the mean potential energy per molecule through the pair distribution function $g(r)$, and identify the part omitted by the truncation.
\item Neglect pair correlations beyond $r_c$ and evaluate the omitted part in units of $\varepsilon$.
\item Judge how good the neglect of correlations is, and what the result means for a real molecular liquid.
\end{enumerate}

Energies are given in units of $\varepsilon$ and lengths in units of $\sigma$, which are the natural units of this model.

\section*{Hints}

\textbf{Hint 1.} Sit on one molecule. How many others are found, on average, in a thin spherical shell of radius $r$ around it? What would that number be if the positions were independent?

\textbf{Hint 2.} If you add up the interaction energy of every molecule with all its partners, how often has each pair been counted?

\textbf{Hint 3.} Neglecting distant correlations fixes $g(r)$ for $r>r_c$. You need no knowledge of $g(r)$ at shorter distances. Why not?

\textbf{Hint 4.} For the third part, note that $u(r)$ has one sign throughout the omitted region. This lets you bound the error by the largest value of $|g-1|$ there.

\section*{Solution}

\subsection*{The energy as an integral over pairs}

For one configuration of $N$ molecules, the potential energy is
\begin{equation}
U=\frac12\sum_{i=1}^{N}\sum_{j\neq i}u(r_{ij}).
\label{eq:pairs}
\end{equation}
The double sum meets each pair twice, once as $(i,j)$ and once as $(j,i)$; the factor $\tfrac12$ corrects this.

The pair distribution function is defined by the mean number of molecules in a shell around a given molecule:
\begin{equation}
dn(r)=4\pi r^2\rho\,g(r)\,dr .
\label{eq:shell}
\end{equation}
Here $4\pi r^2dr$ is the volume of the shell, and $\rho$ times this volume is the number expected without correlations. The factor $g(r)$ therefore measures the departure from independent positions.

Each molecule in the shell contributes $u(r)$ to the inner sum of Eq.~\eqref{eq:pairs}. In a uniform liquid all molecules are equivalent on average, so the outer sum gives a factor $N$. Hence
\begin{equation}
\frac{\langle U\rangle}{N}
=\frac12\int_0^\infty u(r)\,4\pi r^2\rho\,g(r)\,dr
=2\pi\rho\int_0^\infty g(r)\,u(r)\,r^2\,dr .
\label{eq:energy}
\end{equation}

Now split the integral at $r_c$. The truncated potential keeps the part from $0$ to $r_c$. What it omits is the full energy minus the truncated energy,
\begin{equation}
\frac{U_{\rm tail}}{N}=2\pi\rho\int_{r_c}^{\infty}g(r)\,u(r)\,r^2\,dr .
\label{eq:tail}
\end{equation}
Both energies are averages over the same structure, that is, with the same $g(r)$. If the liquid is allowed to settle under the truncated potential, its structure may change as well. That is a separate effect, not contained in Eq.~\eqref{eq:tail}.

\subsection*{Neglecting distant correlations}

Set $g(r)=1$ for $r>r_c$. The structure inside $r_c$, with its strong first shell of neighbours, does not enter, because the integral starts at $r_c$. Inserting Eq.~\eqref{eq:lj} and multiplying each term by $r^2$ gives
\begin{equation}
\frac{U_{\rm tail}}{N}
=8\pi\rho\varepsilon\left[\sigma^{12}\int_{r_c}^{\infty}r^{-10}\,dr
-\sigma^{6}\int_{r_c}^{\infty}r^{-4}\,dr\right].
\end{equation}
The two integrals are elementary:
\begin{align}
\int_{r_c}^{\infty}r^{-10}\,dr&=\left[-\frac{r^{-9}}{9}\right]_{r_c}^{\infty}=\frac{1}{9r_c^9},\\
\int_{r_c}^{\infty}r^{-4}\,dr&=\left[-\frac{r^{-3}}{3}\right]_{r_c}^{\infty}=\frac{1}{3r_c^3}.
\end{align}
Therefore
\begin{equation}
\frac{U_{\rm tail}}{N}=8\pi\rho\varepsilon\left[\frac{\sigma^{12}}{9r_c^9}-\frac{\sigma^6}{3r_c^3}\right].
\end{equation}
Taking a factor $\sigma^3/3$ out of the bracket leaves $\sigma^9/(3r_c^9)$ and $\sigma^3/r_c^3$, so that
\begin{equation}
\frac{U_{\rm tail}}{N\varepsilon}=\frac{8\pi}{3}\,\rho\sigma^3
\left[\frac13\left(\frac{\sigma}{r_c}\right)^9-\left(\frac{\sigma}{r_c}\right)^3\right].
\label{eq:result}
\end{equation}

For the given state,
\begin{align}
\frac{8\pi}{3}\rho\sigma^3&=6.70206, &
\left(\frac{\sigma}{r_c}\right)^3&=0.064000, &
\frac13\left(\frac{\sigma}{r_c}\right)^9&=0.000087 .
\end{align}
The repulsive term contributes $+0.0006$ and the attractive term $-0.4289$, so
\begin{equation}
\frac{U_{\rm tail}}{N}=6.70206\,(0.000087-0.064000)\,\varepsilon=-0.428\,\varepsilon\approx-0.43\,\varepsilon .
\label{eq:number}
\end{equation}
The omitted energy is negative because distant molecules attract each other. The truncated energy consequently lies too high by $0.43\,\varepsilon$ per molecule.

\subsection*{Why a weak potential adds up}

At the cutoff a single pair has the energy $u(r_c)=-0.0163\,\varepsilon$, less than two per cent of the well depth. The sum is much larger because the number of molecules in a shell grows as $r^2$. With the small repulsive term dropped, the omitted energy falls with the cutoff as $r_c^{-3}$. Half of it therefore comes from distances beyond the radius $r_{1/2}$ for which $r_{1/2}^{-3}=\tfrac12r_c^{-3}$, or
\begin{equation}
r_{1/2}=2^{1/3}r_c\approx3.15\,\sigma .
\end{equation}
Moving the cutoff outwards by a fraction of a diameter does not remove the problem. At the same density, Eq.~\eqref{eq:result} gives $-0.248\,\varepsilon$ for $r_c=3\,\sigma$, $-0.105\,\varepsilon$ for $4\,\sigma$ and $-0.054\,\varepsilon$ for $5\,\sigma$. Doubling the cutoff from $2.5\,\sigma$ to $5\,\sigma$ divides the omission by eight, as the inverse cube requires.

The integral converges because $u$ falls fast enough. For a potential proportional to $r^{-n}$ the integrand is $r^{2-n}$, and its integral to infinity is finite only for $n>3$. For bare Coulomb forces, with $n=1$, setting $g=1$ for each kind of pair makes each pair integral diverge, and this method cannot be applied to the pairs separately.

\subsection*{A direct count with independent molecules}

The factor $\tfrac12$ and the meaning of $g=1$ can be tested without the integral. Place 500 molecules at random in a periodic cube at $\rho\sigma^3=0.8$; its side is $L=8.55\,\sigma$. Add $u(r)$ once for each pair with $r_c<r<L/2$, using the nearest periodic image, and divide by 500. The average over 200 such cubes is $-0.34209\,\varepsilon$, with a standard error of $0.00013\,\varepsilon$.

This is to be compared with Eq.~\eqref{eq:result} for the same finite range. The part beyond $L/2$ must be subtracted, and since a molecule has 499 partners rather than 500, the result is multiplied by $499/500$. This gives $-0.34188\,\varepsilon$. The difference is 1.6 standard errors, which is compatible with chance. The random configurations are not models of the liquid: their molecules overlap freely. They test the tail alone, where independent positions are the assumption.

\subsection*{How good is $g=1$ beyond the cutoff?}

A dense liquid has shells of neighbours, and $g(r)$ does not become equal to 1 at $2.5\,\sigma$. Write $h(r)=g(r)-1$. The correction to the result is
\begin{equation}
\frac{\Delta U}{N}=2\pi\rho\int_{r_c}^{\infty}h(r)\,u(r)\,r^2\,dr .
\label{eq:corr}
\end{equation}
For $r>\sigma$ the potential is negative, so $|u|=-u$ throughout the region. If $h_{\max}$ is the largest value of $|h|$ there, then
\begin{equation}
\left|\frac{\Delta U}{N}\right|
\le h_{\max}\,2\pi\rho\int_{r_c}^{\infty}|u(r)|\,r^2\,dr
=h_{\max}\left|\frac{U_{\rm tail}}{N}\right|,
\label{eq:bound}
\end{equation}
where $U_{\rm tail}$ is the value for $g=1$.

To obtain numbers, a temperature must be chosen, since $g$ depends on it. Take $k_BT=\varepsilon$. An approximate $g$ follows from the Ornstein-Zernike equation,
\begin{equation}
h(r)=c(r)+\rho\int c(|\mathbf r-\mathbf r'|)\,h(r')\,d^3r',
\end{equation}
which defines the direct correlation function $c$, together with the Percus-Yevick closure
\begin{equation}
c(r)=\left[e^{-u(r)/k_BT}-1\right]\left[1+h(r)-c(r)\right].
\end{equation}
The closure is an approximation, so what follows is an estimate of the correction and not its true value.

The numerical solution has $h_{\max}=0.11$ beyond the cutoff. The bound \eqref{eq:bound} is then $0.11\times0.428\,\varepsilon=0.047\,\varepsilon$. The integral \eqref{eq:corr} itself is far smaller, $+0.0025\,\varepsilon$, or 0.6 per cent of the tail. Including it changes $-0.428\,\varepsilon$ to $-0.426\,\varepsilon$. Two causes make the integral smaller than the bound. First, $|h|$ lies below its maximum over most of the range: with $|h|\,|u|$ in the integrand the result is $0.014\,\varepsilon$. Secondly, distances with $g<1$ contribute $+0.008\,\varepsilon$ and those with $g>1$ contribute $-0.006\,\varepsilon$, and these largely cancel. A small difference of this kind is sensitive to the closure. A short simulation of 500 molecules at the same state gives about $+0.006\,\varepsilon$, roughly twice the Percus-Yevick value, which would move the tail to about $-0.422\,\varepsilon$. The second digit of $-0.43\,\varepsilon$ is therefore uncertain by one unit once correlations are included.

Stronger order does more. In a face-centred cubic crystal at the same density, the sum over neighbours beyond $2.5\,\sigma$ is $-0.401\,\varepsilon$ per molecule. Equation~\eqref{eq:result} overestimates its magnitude by about 7 per cent of the crystal value. The size and even the sign of this error depend on where the cutoff falls between the shells of the crystal. No neighbours lie between $2.42\,\sigma$ and $2.70\,\sigma$, so the crystal sum is the same for a cutoff of $2.65\,\sigma$, but there the formula gives only $-0.360\,\varepsilon$ and underestimates the magnitude by about 10 per cent. The formula also presumes one uniform density: near a liquid surface a molecule has fewer distant partners on the vapour side, and the same correction cannot be used for every molecule.

\subsection*{Reading the size of the omission}

The same Percus-Yevick solution gives a total potential energy of $-5.44\,\varepsilon$ per molecule for the full potential. The omitted part is thus about 8 per cent of the total.

In a uniform liquid at fixed density, the estimate \eqref{eq:result} is the same number for every configuration. Adding it to the truncated energy moves the zero of energy and leaves the relative weights of configurations unchanged. It must not be dropped when different densities are compared, because it is proportional to $\rho$ and therefore lowers the energy per molecule more at the higher density.

\subsection*{Setting the model beside a real liquid}

Methane is a nearly spherical molecule, and rough Lennard-Jones parameters for it are $\varepsilon/k_B=150$~K and $\sigma=0.37$~nm, with a molecular mass of 16~u. The cutoff is then $0.925$~nm, and $k_BT=\varepsilon$ means 150~K. The mass density is $0.42$~g/cm$^3$, roughly that of liquid methane near its normal boiling point of about 110~K; at 150~K the liquid must be compressed to reach it. With $\varepsilon=12.93$~meV,
\begin{equation}
\frac{U_{\rm tail}}{N}=-0.428\times12.93\ \text{meV}=-5.5\ \text{meV},
\end{equation}
or $-0.53$~kJ/mol.

This is a statement about the pair model. Two of its omissions can be sized for the same parameters.

First, dispersion forces are not strictly additive over pairs. The leading three-body term, the triple-dipole energy, has a strength of about $\tfrac34\alpha C_6$, where $\alpha$ is the polarizability volume and $C_6$ the coefficient of $-r^{-6}$ in the pair energy. With the rough value $\alpha=0.0026$~nm$^3$ and $C_6=4\varepsilon\sigma^6$ from Eq.~\eqref{eq:lj}, the strength is $0.154\,\varepsilon\sigma^9$. Summed over a face-centred cubic arrangement at the same density, it gives about $+0.5\,\varepsilon$ per molecule. This energy belongs to the whole system, not to its tail, but it is of the same order as the energy lost by truncation. The estimate is rough and probably too high, because the $C_6$ of this effective potential is considerably larger than that of two isolated methane molecules. The disorder of the liquid also changes the sum, by an amount not estimated here, and parameters fitted to a dense phase already absorb part of the three-body energy.

Secondly, the molecules have been treated as classical particles. The leading quantum correction to the free energy per molecule, for motion of the centres of mass, is $\hbar^2\langle\nabla^2U\rangle/(24mk_BT)$. Here $m$ is the molecular mass, and the Laplacian acts on the position of one molecule. With the Percus-Yevick $g$ it amounts to about $+0.06\,\varepsilon$. The non-spherical shape of the molecule is left out too, and no number is assigned to it here.

Within the pair model, the estimates above indicate that $-0.43\,\varepsilon$ is in error by only one to two per cent at $k_BT=\varepsilon$. For the real liquid, the model leaves out effects that may be of similar size to the tail itself; how much of them the fitted parameters already contain is not settled here.

\section*{Variation 1: the potential is also shifted}

\textbf{Question.} The truncated potential jumps from $u(r_c)$ to zero at the cutoff. To remove the jump, one uses $u(r)-u(r_c)$ for $r<r_c$ and zero beyond. By how much does the shift change the energy, if the structure is held fixed?

\textbf{Solution.} Each pair inside the cutoff gains $-u(r_c)$, which is positive. A molecule has on average
\begin{equation}
n_c=4\pi\rho\int_0^{r_c}g(r)\,r^2\,dr
\end{equation}
partners inside $r_c$, and each pair is shared by two molecules. The change per molecule is
\begin{equation}
\frac{\Delta U_{\rm shift}}{N}=-\frac{n_c}{2}\,u(r_c).
\end{equation}
The Percus-Yevick solution at $k_BT=\varepsilon$ has $n_c=51.5$, which gives
\begin{equation}
\frac{\Delta U_{\rm shift}}{N}=\frac{51.5}{2}\times0.0163\,\varepsilon=0.42\,\varepsilon .
\end{equation}
The energy of the shifted model thus lies above that of the full potential by $0.43\,\varepsilon+0.42\,\varepsilon=0.85\,\varepsilon$. The tail formula alone repairs half of this.

The near equality of the two contributions has a simple origin. Replace $n_c$ by the uniform value $\tfrac{4\pi}{3}\rho r_c^3$, which is $52.4$ here and close to the value found with correlations. Then
\begin{align}
\frac{\Delta U_{\rm shift}}{N}
&\approx-\frac{2\pi}{3}\rho r_c^3\;4\varepsilon\left[\left(\frac{\sigma}{r_c}\right)^{12}-\left(\frac{\sigma}{r_c}\right)^{6}\right]\nonumber\\
&=\frac{8\pi}{3}\rho\sigma^3\varepsilon\left[\left(\frac{\sigma}{r_c}\right)^{3}-\left(\frac{\sigma}{r_c}\right)^{9}\right],
\end{align}
where $r_c^3=\sigma^3(\sigma/r_c)^{-3}$ was used. The leading term is the attractive term of Eq.~\eqref{eq:result} with the opposite sign. This agreement belongs to the $r^{-6}$ law: for an attraction $-r^{-n}$ the tail integral is $-r_c^{3-n}/(n-3)$, while the shift involves $r_c^{3-n}/3$, and the two magnitudes agree for $n=6$.

\section*{Variation 2: a cutoff for a given tolerance}

\textbf{Question.} At the same density, how large must $r_c$ be if the omitted energy is to be no more than $0.05\,\varepsilon$ in magnitude without any correction? What does this cost?

\textbf{Solution.} Drop the repulsive term of Eq.~\eqref{eq:result}; relative to the attractive one it is $\tfrac13(\sigma/r_c)^6$, which is already only 0.14 per cent at $2.5\,\sigma$. The condition becomes
\begin{equation}
6.702\left(\frac{\sigma}{r_c}\right)^3\le0.05
\quad\Longrightarrow\quad
\left(\frac{r_c}{\sigma}\right)^3\ge134
\quad\Longrightarrow\quad
r_c\ge5.12\,\sigma .
\end{equation}

The number of partners inside the cutoff grows essentially as $r_c^3$. Compared with $r_c=2.5\,\sigma$, it rises by the factor $134/15.6=8.6$, the same factor by which the omission falls. If each molecule is to interact with at most one periodic image of another, the side of a cubic box must be at least $2r_c=10.24\,\sigma$. The box then holds at least $0.8\times10.24^3\approx860$ molecules.

The alternative is to keep $r_c=2.5\,\sigma$ and add Eq.~\eqref{eq:result} to the computed energy. At $k_BT=\varepsilon$, the error left by the neglected correlations was estimated above as $0.0025\,\varepsilon$ to $0.006\,\varepsilon$. The change of structure under the truncated potential adds about $0.002\,\varepsilon$ in the Percus-Yevick approximation. The total stays below $0.01\,\varepsilon$, well below the tolerance. If this estimate is right, then for the mean energy of this uniform liquid the correction is both cheaper and more accurate than the longer cutoff used alone. This conclusion does not carry over to a liquid with a surface, where the density is not uniform.

The numerical output below lists the main computed values.

\section*{Computed results}
\begin{verbatim}
Reduced density rho sigma^3: 0.80
Cutoff: 2.50 sigma
(sigma/rc)^3: 0.064000
(sigma/rc)^9 / 3: 8.7381e-05
Prefactor (8 pi/3) rho sigma^3: 6.70206
Repulsive part of tail: 0.000586 eps
Attractive part of tail: -0.428932 eps
Omitted energy per molecule: -0.42835 eps
Omitted energy for cutoff 2.0 sigma: -0.83339 eps
Omitted energy for cutoff 3.0 sigma: -0.24811 eps
Omitted energy for cutoff 4.0 sigma: -0.10471 eps
Omitted energy for cutoff 5.0 sigma: -0.05362 eps
Random boxes: 200 boxes of 500 molecules, side 8.5499 sigma
Random boxes, pair sum from rc to half side: -0.34209 eps
Standard error of that mean: 0.00013 eps
Formula for the same finite range: -0.34188 eps
Reduced temperature for Percus-Yevick g: 1.00
Largest |g-1| beyond rc (Percus-Yevick): 0.1099
Correlation correction to tail (Percus-Yevick): 0.00254 eps
Tail including that correction: -0.4258 eps
Total potential energy (Percus-Yevick): -5.439 eps
Omitted share of total: 7.88 percent
Pair energy at the cutoff u(rc): -0.016317 eps
Mean neighbours inside rc (Percus-Yevick): 51.49
Extra energy if potential is also shifted: 0.4201 eps
Tail of fcc crystal at same density: -0.4011 eps
Rough well depth eps/kB: 150 K
Rough diameter sigma: 0.37 nm
Rough molecular mass: 16 u
Rough polarizability volume: 0.0026 nm^3
Temperature: 150 K
Well depth: 12.926 meV
Cutoff: 0.925 nm
Mass density: 0.420 g/cm^3
Omitted energy per molecule: -5.537 meV
Omitted energy per mole: -0.534 kJ/mol
Triple-dipole strength: 0.154 eps sigma^9
Triple-dipole energy, fcc estimate: 0.53 eps
Leading quantum free-energy correction: 0.0576 eps
\end{verbatim}
